# Pressure-to-flow feedback as added pumping speed in reactive sputtering: a program that tests the result

```python
"""Reactive sputtering with pressure-to-flow feedback: test of the stability law.

Result under test: with q = q0 - K (p - p_set) and q0 = Qss(p_set), the
stationary state at p_set is stable if and only if K + dQss/dp > 0.
K therefore acts as added pumping speed, and the state itself does not move.

Symbols: tt, tc = compound fractions of target and collector; p = N2 partial
pressure (mTorr); q = N2 inlet flow (sccm); S = pumping speed (sccm/mTorr);
C = chamber capacity (sccm s/mTorr); j = ion flux (1/cm2/s); Ym, Yc = metal
atoms sputtered per ion from metal and compound; al_t, al_c = N2 sticking on
metal; Nt, Nc = surface site densities (1/cm2); At, Ac = areas (cm2);
f = molecular flux per unit pressure (1/cm2/s/mTorr).
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

T = 300.0
MASS_N2 = 28.014 * sc.atomic_mass
MTORR = 1e-3 * sc.torr
SCCM = sc.atm * 1e-6 / 60 / (sc.k * sc.zero_Celsius)   # molecules/s
f = MTORR / np.sqrt(2 * np.pi * MASS_N2 * sc.k * T) * 1e-4
LPS = 1e-3 * MTORR / (sc.k * T) / SCCM                # sccm/mTorr per L/s

current, speed_lps, volume_l = 5.0, 100.0, 50.0
p_set, K, p_argon = 0.08, 40.0, 5.0
base = dict(At=100.0, Ac=2000.0, Ym=0.5, Yc=0.05, al_t=0.5, al_c=0.5,
            Nt=1e15, Nc=1e15, S=speed_lps * LPS, C=volume_l * LPS)
base["j"] = current / sc.e / base["At"]


def make(**changes):
    return SimpleNamespace(**{**base, **changes})


def rates(y, q, m):
    """Time derivatives of (tt, tc, p) from the particle balances."""
    tt, tc, p = y
    r = m.At / m.Ac
    dtt = (2 * m.al_t * f * p * (1 - tt) - m.j * m.Yc * tt) / m.Nt
    dtc = (2 * m.al_c * f * p * (1 - tc)
           + m.j * r * (m.Yc * tt * (1 - tc) - m.Ym * (1 - tt) * tc)) / m.Nc
    uptake = f * p * (m.al_t * m.At * (1 - tt)
                      + m.al_c * m.Ac * (1 - tc)) / SCCM
    return np.array([dtt, dtc, (q - m.S * p - uptake) / m.C])


def coverages(p, m):
    """Derived stationary coverages, with the two collector rates."""
    a = 2 * m.al_t * f * p
    tt = a / (a + m.j * m.Yc)
    r = m.At / m.Ac
    X = 2 * m.al_c * f * p + m.j * r * m.Yc * tt
    M = m.j * r * m.Ym * (1 - tt)
    return tt, X / (X + M), X, M


def flow_ss(p, m):
    tt, tc, _, _ = coverages(p, m)
    return m.S * p + f * p * (m.al_t * m.At * (1 - tt)
                              + m.al_c * m.Ac * (1 - tc)) / SCCM


def slope(p, m):
    """Derived slope dQss/dp of the stationary flow curve."""
    tt, tc, X, _ = coverages(p, m)
    dtt = tt * (1 - tt) / p
    dX = 2 * m.al_c * f + m.j * m.At / m.Ac * m.Yc * dtt
    dtc = tc * (1 - tc) * (dX / X + tt / p)
    fixed = m.al_t * m.At * (1 - tt) + m.al_c * m.Ac * (1 - tc)
    lost = p * (m.al_t * m.At * dtt + m.al_c * m.Ac * dtc)
    return m.S + f * (fixed - lost) / SCCM


def jacobian(p, gain, m):
    """Central differences of the full nonlinear closed-loop rates."""
    y0 = np.array([*coverages(p, m)[:2], p])
    q0 = flow_ss(p, m)
    J = np.empty((3, 3))
    for i in range(3):
        h = np.zeros(3)
        h[i] = 1e-5 * max(y0[i], 1e-3)
        up = rates(y0 + h, q0 - gain * (y0 + h - y0)[2], m)
        dn = rates(y0 - h, q0 - gain * (y0 - h - y0)[2], m)
        J[:, i] = (up - dn) / (2 * h[i])
    return J


def leading(p, gain, m):
    ev = np.linalg.eigvals(jacobian(p, gain, m))
    return ev[np.argmax(ev.real)]


def G(lam, p, m):
    """Derived characteristic function without feedback."""
    tt, tc, X, M = coverages(p, m)
    r = m.At / m.Ac
    gt = (2 * m.al_t * f * p + m.j * m.Yc) / m.Nt
    gc = (X + M) / m.Nc
    rt = 2 * m.al_t * f * (1 - tt) / m.Nt / (lam + gt)
    kap = m.j * r * (m.Yc * (1 - tc) + m.Ym * tc) / m.Nc
    rc = (2 * m.al_c * f * (1 - tc) / m.Nc + kap * rt) / (lam + gc)
    D = m.S + f * (m.al_t * m.At * (1 - tt) + m.al_c * m.Ac * (1 - tc)) / SCCM
    H = f * p * (m.al_t * m.At * rt + m.al_c * m.Ac * rc) / SCCM
    return m.C * lam + D - H


def lag_limit(m):
    """Largest first-order valve lag, from eigenvalues of four states."""
    J = jacobian(p_set, 0.0, m)

    def growth(tau):
        A = np.zeros((4, 4))
        A[:3, :3] = J
        A[2, 3] = 1 / m.C
        A[3, 2], A[3, 3] = -K / tau, -1 / tau
        return np.linalg.eigvals(A).real.max()
    return brentq(growth, 1e-3, 50.0)


m = make()
tt, tc, _, _ = coverages(p_set, m)
q0, slope0 = flow_ss(p_set, m), slope(p_set, m)
K_min = -slope0

# Stationary curve and slope against numerical solution of the balances.
def solved_flow(p):
    root = fsolve(lambda c: rates([c[0], c[1], p], 0.0, m)[:2],
                  [0.5, 0.5], xtol=1e-13)
    return -m.C * rates([root[0], root[1], p], 0.0, m)[2]

for p in (0.02, p_set, 0.2):
    assert abs(solved_flow(p) / flow_ss(p, m) - 1) < 1e-8
    h = 1e-3 * p
    numeric = (solved_flow(p + h) - solved_flow(p - h)) / (2 * h)
    assert abs(numeric - slope(p, m)) < 1e-3 * (1 + abs(numeric))

# Nitrogen taken from the gas must equal nitrogen carried by the film.
metal_flux = m.j * m.At * (m.Yc * tt + m.Ym * (1 - tt))
assert abs(2 * (q0 - m.S * p_set) * SCCM / (tc * metal_flux) - 1) < 1e-9

# Threshold gain from eigenvalues, for different storage capacities.
for change in ({}, {"C": 5 * m.C}, {"Nt": 1e16}, {"Nc": 2e14}):
    mm = make(**change)
    K_eig = brentq(lambda g: leading(p_set, g, mm).real, 0.0, 500.0)
    assert abs(K_eig - K_min) < 1e-4 * K_min

# Stability law over random parameters; leading mode must be real.
rng = np.random.default_rng(4)
n_stable = n_unstable = 0
for _ in range(400):
    s = 3.0 ** rng.uniform(-1, 1, 6)
    mm = make(S=m.S * s[0], C=m.C * s[1], Nt=m.Nt * s[2], Nc=m.Nc * s[3],
              Ac=m.Ac * s[4], j=m.j * s[5], Yc=rng.uniform(0.015, 0.05),
              al_t=rng.uniform(0.2, 1), al_c=rng.uniform(0.2, 1))
    p = 10 ** rng.uniform(-1.7, -0.5)
    gain = 30 * rng.uniform() ** 2
    margin = gain + slope(p, mm)
    if abs(margin) < 1e-2:
        continue
    lead = leading(p, gain, mm)
    assert abs(lead.imag) < 1e-6 * (1 + abs(lead))
    assert (lead.real < 0) == (margin > 0)
    n_stable += margin > 0
    n_unstable += margin < 0
assert min(n_stable, n_unstable) >= 20

# Growth rate from the characteristic function against the eigenvalue.
growth = leading(p_set, 0.0, m).real
root = brentq(lambda x: G(x, p_set, m), 0.0, 1e3)
assert abs(root / growth - 1) < 1e-5
recovery = leading(p_set, K, m).real

# Folds, steepest slope, and nonlinear runs.
p_lo = brentq(slope, 0.01, p_set, args=(m,))
p_hi = brentq(slope, p_set, 1.0, args=(m,))
steep = minimize_scalar(slope, bounds=(p_lo, p_hi), args=(m,),
                        method="bounded", options={"xatol": 1e-8})
assert K > -steep.fun


def run(y0, gain):
    def rhs(t, y):
        return rates(y, max(0.0, q0 - gain * (y[2] - p_set)), m)
    sol = solve_ivp(rhs, (0, 30), y0, method="LSODA", rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]

low = run([tt, tc, 0.99 * p_set], 0.0)
high = run([tt, tc, 1.01 * p_set], 0.0)
assert low[2] < p_lo and high[2] > p_hi
from_clean = run([0.0, 0.0, 0.0], K)
from_poisoned = run(high, K)
for end in (from_clean, from_poisoned):
    assert np.allclose(end, [tt, tc, p_set], rtol=1e-5)
rate_gain = metal_flux / (m.j * m.At * (m.Yc * high[0]
                                       + m.Ym * (1 - high[0])))

# A real pump increase at unchanged flow moves the stationary state.
big_pump = make(S=m.S + K)
p_pump = brentq(lambda p: flow_ss(p, big_pump) - q0, 1e-5, 1.0)
assert abs(p_pump / p_set - 1) > 0.1


def closed_pressure(bias=0.0, gauge=0.0, mm=m):
    """Stationary pressure with bias error and additive gauge error."""
    return brentq(lambda p: flow_ss(p, mm) - q0 - bias
                  + K * (p + gauge - p_set), 1e-5, 1.0, xtol=1e-14)

shift = closed_pressure(bias=1e-4) - p_set
assert abs(shift * (K + slope0) / 1e-4 - 1) < 1e-3
p_bias = closed_pressure(bias=0.1)
p_gauge = closed_pressure(gauge=0.01 * p_set)
p_current = closed_pressure(mm=make(j=1.01 * m.j))

# Valve lag: eigenvalues against the frequency condition.
tau_lag = lag_limit(m)
w = brentq(lambda x: (-K / G(1j * x, p_set, m)).real - 1, 1e-6, 500.0)
assert abs((-K / G(1j * w, p_set, m)).imag / w / tau_lag - 1) < 1e-4

# Dead time: frequency condition against stepping the delayed equations.
w_dead = brentq(lambda x: abs(G(1j * x, p_set, m)) - K, 1e-6, 500.0)
tau_dead = -np.angle(-G(1j * w_dead, p_set, m)) / w_dead


def delayed_ratio(tau):
    dt, steps = 1e-3, 10000
    lag = int(round(tau / dt))
    J = jacobian(p_set, 0.0, m)
    x = np.array([0.0, 0.0, 1.0])
    trace = np.zeros(steps)
    for n in range(steps):
        trace[n] = x[2]
        dx = J @ x
        if n >= lag:
            dx[2] -= K / m.C * trace[n - lag]
        x = x + dt * dx
    return np.abs(trace[8000:]).max() / np.abs(trace[3000:5000]).max()

assert delayed_ratio(0.7 * tau_dead) < 1 < delayed_ratio(1.3 * tau_dead)

# Neglected effects: deep compound layer, implanted N2 ions, gas mixing.
deep = make(Nt=10 * m.Nt)
tau_deep, growth_deep = lag_limit(deep), leading(p_set, 0.0, deep).real
extra_sticking = m.j / (f * p_argon)
implanted = make(al_t=m.al_t + extra_sticking)
K_implanted = -slope(p_set, implanted)
diameter, length = 0.37e-9, 0.40
free_path = sc.k * T / (np.sqrt(2) * np.pi * diameter**2 * p_argon * MTORR)
mean_speed = np.sqrt(8 * sc.k * T / (np.pi * MASS_N2))
mixing = length**2 / (np.pi**2 * mean_speed * free_path / 3)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Gas temperature", T, "K")
show("Ion current", current, "A")
show("Target area", m.At, "cm2")
show("Collector area", m.Ac, "cm2")
show("Metal yield Ym", m.Ym, "atoms/ion")
show("Compound yield Yc", m.Yc, "atoms/ion")
show("N2 sticking on metal, both surfaces", m.al_t, "")
show("Site density, both surfaces", m.Nt, "1/cm2")
show("Chamber volume", volume_l, "L")
show("Pumping speed", speed_lps, "L/s")
show("Pumping speed S", m.S, "sccm/mTorr")
show("Chamber capacity C", m.C, "sccm s/mTorr")
show("Ion flux j", m.j, "1/cm2/s")
show("N2 flux per pressure f", f, "1/cm2/s/mTorr")
show("Set pressure", p_set, "mTorr")
show("Target compound fraction at set point", tt, "")
show("Collector compound fraction at set point", tc, "")
show("Bias flow q0", q0, "sccm")
show("Slope dQss/dp at set point", slope0, "sccm/mTorr")
show("Lower fold pressure", p_lo, "mTorr")
show("Flow at lower fold", flow_ss(p_lo, m), "sccm")
show("Upper fold pressure", p_hi, "mTorr")
show("Flow at upper fold", flow_ss(p_hi, m), "sccm")
show("Steepest slope", steep.fun, "sccm/mTorr")
show("Pressure of steepest slope", steep.x, "mTorr")
show("Minimum gain", K_min, "sccm/mTorr")
show("Minimum gain as pumping speed", K_min / LPS, "L/s")
show("Chosen gain K", K, "sccm/mTorr")
show("Chosen gain as pumping speed", K / LPS, "L/s")
show("Growth rate without feedback", growth, "1/s")
show("Leading rate with feedback", recovery, "1/s")
show("No feedback, start 1% low: final p", low[2], "mTorr")
show("No feedback, start 1% high: final p", high[2], "mTorr")
show("Feedback, clean start: final p", from_clean[2], "mTorr")
show("Feedback, poisoned start: final p", from_poisoned[2], "mTorr")
show("Metal flux, set point over poisoned state", rate_gain, "")
show("Real pump S+K at flow q0: p", p_pump, "mTorr")
show("Real pump S+K: flow needed at set point",
     flow_ss(p_set, big_pump), "sccm")
show("Bias 0.1 sccm too high: p", p_bias, "mTorr")
show("Gauge high by 1% of set pressure: p", p_gauge, "mTorr")
show("Ion current 1% high: p", p_current, "mTorr")
show("Largest valve lag", tau_lag, "s", 3)
show("Largest dead time", tau_dead, "s", 3)
show("Tenfold target sites: growth rate", growth_deep, "1/s", 3)
show("Tenfold target sites: largest valve lag", tau_deep, "s", 3)
show("Argon pressure", p_argon, "mTorr")
show("Ion implantation as extra target sticking", extra_sticking, "", 3)
show("Minimum gain with implantation", K_implanted, "sccm/mTorr")
show("Assumed molecular diameter", diameter * 1e9, "nm")
show("Assumed chamber length", length * 100, "cm")
show("Mean free path", free_path * 100, "cm", 3)
show("Gas mixing time", mixing, "s", 2)
print(f"Random cases, stable and unstable: {n_stable} and {n_unstable}")
print("checks complete")
```

Running it gives:

```
Gas temperature: 300 K
Ion current: 5 A
Target area: 100 cm2
Collector area: 2000 cm2
Metal yield Ym: 0.5 atoms/ion
Compound yield Yc: 0.05 atoms/ion
N2 sticking on metal, both surfaces: 0.5
Site density, both surfaces: 1e+15 1/cm2
Chamber volume: 50 L
Pumping speed: 100 L/s
Pumping speed S: 7.188 sccm/mTorr
Chamber capacity C: 3.594 sccm s/mTorr
Ion flux j: 3.121e+17 1/cm2/s
N2 flux per pressure f: 3.832e+17 1/cm2/s/mTorr
Set pressure: 0.08 mTorr
Target compound fraction at set point: 0.6627
Collector compound fraction at set point: 0.9221
Bias flow q0: 7.059 sccm
Slope dQss/dp at set point: -22.79 sccm/mTorr
Lower fold pressure: 0.03409 mTorr
Flow at lower fold: 8.052 sccm
Upper fold pressure: 0.2491 mTorr
Flow at upper fold: 5.692 sccm
Steepest slope: -26 sccm/mTorr
Pressure of steepest slope: 0.06031 mTorr
Minimum gain: 22.79 sccm/mTorr
Minimum gain as pumping speed: 317.1 L/s
Chosen gain K: 40 sccm/mTorr
Chosen gain as pumping speed: 556.5 L/s
Growth rate without feedback: 3.124 1/s
Leading rate with feedback: -2.148 1/s
No feedback, start 1% low: final p: 0.01623 mTorr
No feedback, start 1% high: final p: 0.6024 mTorr
Feedback, clean start: final p: 0.08 mTorr
Feedback, poisoned start: final p: 0.08 mTorr
Metal flux, set point over poisoned state: 2.571
Real pump S+K at flow q0: p: 0.01334 mTorr
Real pump S+K: flow needed at set point: 10.26 sccm
Bias 0.1 sccm too high: p: 0.08558 mTorr
Gauge high by 1% of set pressure: p: 0.07812 mTorr
Ion current 1% high: p: 0.07457 mTorr
Largest valve lag: 0.35 s
Largest dead time: 0.23 s
Tenfold target sites: growth rate: 1.59 1/s
Tenfold target sites: largest valve lag: 0.875 s
Argon pressure: 5 mTorr
Ion implantation as extra target sticking: 0.163
Minimum gain with implantation: 21.66 sccm/mTorr
Assumed molecular diameter: 0.37 nm
Assumed chamber length: 40 cm
Mean free path: 1.02 cm
Gas mixing time: 0.01 s
Random cases, stable and unstable: 231 and 169
checks complete
```
